# The Kato–Temple bound for the PAW eigenvalue problem and residual tolerances: verification in Python

```python
"""Kato-Temple bound for the PAW-type pencil H u = e S u (hartree atomic units).

Result under test: for psi with psi^+ S psi = 1, rho = psi^+ H psi,
R = (H - rho S) psi and eta^2 = R^+ S^-1 R, an eigenvalue e_i with neighbours
a < e_i < b and a < rho < b obeys
    -eta^2/(rho - a) <= rho - e_i <= eta^2/(b - rho).
H = kinetic + local potential + P D P^+,  S = 1 + P q P^+  in plane waves;
the columns of P are projectors.  Reference eigenvalues: dense diagonalization.
"""
import numpy as np
from scipy.linalg import eigh, eigvalsh, cho_factor, cho_solve
from scipy.constants import physical_constants

hartree_in_mev = 1000 * physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)

# ---------------------------------------------------------------- model
cell = 12.0
n_max = 24
G = 2 * np.pi / cell * np.arange(-n_max, n_max + 1)
size = len(G)
kinetic = G**2 / 2
wells = [(-0.8, 1.0, 0.0), (-0.3, 1.0, 4.0)]      # depth, width, centre
widths = (0.5, 0.9, 0.7)                          # even, even, odd projector
q = np.array([[0.6, -0.4, 0.0], [-0.4, -0.4, 0.0], [0.0, 0.0, 1.5]])
D = np.array([[0.3, -0.2, 0.0], [-0.2, -0.1, 0.0], [0.0, 0.0, 0.2]])

dG = G[:, None] - G[None, :]
H = np.diag(kinetic).astype(complex)
for depth, width, centre in wells:
    H += (depth * width * np.sqrt(2 * np.pi) / cell
          * np.exp(-(width * dG)**2 / 2 - 1j * dG * centre))
P = np.array([np.exp(-(widths[0] * G)**2 / 2),
              np.exp(-(widths[1] * G)**2 / 2),
              -1j * G * np.exp(-(widths[2] * G)**2 / 2)]).T
P = P / np.linalg.norm(P, axis=0)
H = H + P @ D @ P.conj().T
S = np.eye(size) + P @ q @ P.conj().T

s_all = eigvalsh(S)
s_min, s_max = s_all[0], s_all[-1]
assert s_min > 0
e, U = eigh(H, S)
assert np.min(np.diff(e[:8])) > 1e-4
S_factor = cho_factor(S)


def measure(vector):
    """S-normalized vector, Rayleigh quotient, residual, eta, plain norm of R."""
    psi = vector / np.sqrt(np.vdot(vector, S @ vector).real)
    rho = np.vdot(psi, H @ psi).real
    R = H @ psi - rho * (S @ psi)
    eta = np.sqrt(np.vdot(R, cho_solve(S_factor, R)).real)
    return psi, rho, R, eta, np.linalg.norm(R)


# ------------------------------------- inverse and extreme eigenvalues of S
B = P.conj().T @ P
small = np.linalg.eigvals(np.eye(3) + q @ B).real
assert abs(min(1.0, small.min()) - s_min) < 1e-10
assert abs(max(1.0, small.max()) - s_max) < 1e-10
probe = rng.normal(size=size) + 1j * rng.normal(size=size)
low_rank = probe - P @ (q @ np.linalg.solve(np.eye(3) + B @ q,
                                            P.conj().T @ probe))
assert np.linalg.norm(S @ low_rank - probe) < 1e-10 * np.linalg.norm(probe)

# ------------------------------------- bounds on many trial vectors
accepted = below = 0
for trial in range(900):
    i = trial % 6
    if (trial // 6) % 2:
        noise = U[:, :8] @ (rng.normal(size=8) + 1j * rng.normal(size=8))
    else:
        noise = (rng.normal(size=size) + 1j * rng.normal(size=size)) / (1 + kinetic)
    noise = measure(noise)[0]
    psi, rho, R, eta, raw = measure(U[:, i] + rng.uniform(0.01, 0.3) * noise)
    # variance identity and linear bound hold for every vector
    weights = np.abs(U.conj().T @ S @ psi)**2
    assert abs(weights @ (e - rho)**2 - eta**2) < 1e-9 * (1 + eta**2)
    assert np.min(np.abs(e - rho)) <= eta + 1e-11
    assert raw**2 / s_max <= eta**2 + 1e-11
    assert eta**2 <= raw**2 / s_min + 1e-11
    others = np.delete(e, i)
    d = np.min(np.abs(others - rho))
    sin2 = 1 - abs(np.vdot(U[:, i], S @ psi))**2
    assert sin2 * d**2 <= eta**2 + 1e-11
    left = e[i - 1] if i else -np.inf
    right = e[i + 1]
    if not left < rho < right:
        continue
    accepted += 1
    error = rho - e[i]
    below += error < -1e-6
    assert error <= eta**2 / (right - rho) + 1e-11
    assert -error <= eta**2 / (rho - left) + 1e-11
    g = np.min(np.abs(others - e[i]))
    if abs(error) <= g / 2:
        assert abs(error) <= 2 * eta**2 / g + 1e-11
assert accepted > 100 and below > 10

# ------------------------------------- gap from rho versus exact gap
s2 = 0.2
_, rho_mix, _, eta_mix, _ = measure(np.sqrt(1 - s2) * U[:, 0] + np.sqrt(s2) * U[:, 1])
gap12 = e[1] - e[0]
error_mix = rho_mix - e[0]
wrong_bound = eta_mix**2 / gap12
right_bound = eta_mix**2 / (e[1] - rho_mix)
assert wrong_bound < 0.9 * error_mix
assert abs(right_bound - error_mix) < 1e-10

# ------------------------------------- plain residual norm can understate
cases = []
for target in range(6):
    for other in (target - 1, target + 1):
        if other < 0:
            continue
        _, rho, _, eta, raw = measure(np.sqrt(0.99) * U[:, target] + 0.1 * U[:, other])
        distance = abs(e[other] - rho)
        cases.append((raw**2 / eta**2, target + 1, other + 1,
                      abs(rho - e[target]), eta**2 / distance, raw**2 / distance))
worst = min(cases)
assert worst[5] < 0.9 * worst[3] and worst[4] >= worst[3] - 1e-11

# ------------------------------------- eta as a projected all-electron residual
T = rng.normal(size=(60, 20))
H_full = rng.normal(size=(60, 60))
H_full = H_full + H_full.T
H_t, S_t = T.T @ H_full @ T, T.T @ T
x = rng.normal(size=20)
x = x / np.sqrt(x @ S_t @ x)
rho_t = x @ H_t @ x
R_t = H_t @ x - rho_t * (S_t @ x)
full_residual = H_full @ (T @ x) - rho_t * (T @ x)
range_basis = np.linalg.qr(T)[0]
eta_t = np.sqrt(R_t @ np.linalg.solve(S_t, R_t))
assert abs(eta_t - np.linalg.norm(range_basis.T @ full_residual)) < 1e-9
assert eta_t < np.linalg.norm(full_residual)

# ------------------------------------- block solver with certified gap
delta = 1e-6
margin = 1e-6            # keeps the shift clear of the second eigenvalue
X = np.eye(size, dtype=complex)[:, [n_max - 1, n_max, n_max + 1]]
history = []
for step in range(61):
    ritz, C = eigh(X.conj().T @ H @ X, X.conj().T @ S @ X)
    X = X @ C
    R = H @ X - (S @ X) * ritz
    eta = np.sqrt(np.sum(R.conj() * cho_solve(S_factor, R), axis=0).real)
    shift = ritz[1] - eta[1] - margin
    count = int(np.sum(eigvalsh(H - shift * S) < 0))
    assert count == int(np.sum(e < shift))
    assert ritz[1] >= e[1] - 1e-11
    certified = count == 1 and shift > ritz[0]
    error = ritz[0] - e[0]
    bound = eta[0]**2 / (shift - ritz[0]) if certified else np.inf
    assert -1e-11 <= error <= bound + 1e-11
    history.append((step, eta[0], shift, error, bound))
    search = R / (1 + kinetic)[:, None]
    search = search / np.maximum(np.linalg.norm(search, axis=0), 1e-300)
    Q = np.linalg.qr(np.hstack([X, search]))[0]
    _, C = eigh(Q.conj().T @ H @ Q, Q.conj().T @ S @ Q)
    X = Q @ C[:, :3]
assert sum(np.isfinite(row[4]) for row in history) > 10
stop = next((row for row in history if row[4] <= delta), None)
naive = next((row for row in history if row[1] <= delta), None)
assert stop is not None and naive is not None
assert stop[3] <= delta and stop[0] < naive[0]

# ---------------------------------------------------------------- output
print(f"cell length {cell:.1f} bohr, plane waves {size}, cutoff {kinetic[-1]:.2f} hartree")
for depth, width, centre in wells:
    print(f"well: depth {depth:.1f} hartree, width {width:.1f} bohr, centre {centre:.1f} bohr")
print("projector widths (even, even, odd), bohr:", widths)
print("q, dimensionless:", q.tolist())
print("D, hartree:", D.tolist())
print(f"eigenvalues of S: smallest {s_min:.4f}, largest {s_max:.4f}")
print("lowest five eigenvalues, hartree:", " ".join(f"{v:.6f}" for v in e[:5]))
print(f"random trials: {accepted} met the two-sided condition, {below} had rho below e_i")
print(f"two-state mixture of states 1 and 2, weight of state 2: {s2:.2f}")
print(f"  exact gap {gap12:.6f} hartree, e2 - rho {e[1] - rho_mix:.6f} hartree")
print(f"  eta {eta_mix:.6f} hartree, true error {error_mix:.6f} hartree")
print(f"  eta^2/(exact gap) {wrong_bound:.6f} hartree (too small)")
print(f"  eta^2/(e2 - rho) {right_bound:.6f} hartree")
print(f"plain norm, state {worst[1]} with weight 0.01 of state {worst[2]}:")
print(f"  |R|^2/eta^2 = {worst[0]:.4f}, true error {worst[3]:.4e} hartree")
print(f"  estimate from eta {worst[4]:.4e}, from |R| {worst[5]:.4e} hartree")
print("block solver, lowest state (all in hartree; none = no certificate)")
print("step   eta         shift b     true error   bound")
for step, eta1, shift, error, bound in history[:17:2]:
    text = f"{bound:.3e}" if np.isfinite(bound) else "none"
    print(f"{step:3d}   {eta1:.3e}   {shift:9.6f}   {error:.3e}   {text}")
print(f"target error {delta:.1e} hartree = {delta * hartree_in_mev:.4f} meV")
print(f"bound meets target at step {stop[0]}: eta {stop[1]:.3e} hartree,")
print(f"  b {stop[2]:.6f}, true error {stop[3]:.3e}, bound {stop[4]:.3e} hartree")
print(f"eta itself below {delta:.1e} hartree only at step {naive[0]}")
print("tolerances for the target error (hartree), from 2 eta^2/g")
print("state  gap g      eta_tol     |R|_tol     bound on sin(theta), 2 eta_tol/g")
for i in range(4):
    g = np.min(np.abs(np.delete(e, i) - e[i]))
    eta_tol = np.sqrt(delta * g / 2)
    print(f"{i + 1:3d}    {g:.6f}   {eta_tol:.3e}   {np.sqrt(s_min) * eta_tol:.3e}"
          f"   {2 * eta_tol / g:.3e}")
print("every check passed")
```

Running it gives:

```
cell length 12.0 bohr, plane waves 49, cutoff 78.96 hartree
well: depth -0.8 hartree, width 1.0 bohr, centre 0.0 bohr
well: depth -0.3 hartree, width 1.0 bohr, centre 4.0 bohr
projector widths (even, even, odd), bohr: (0.5, 0.9, 0.7)
q, dimensionless: [[0.6, -0.4, 0.0], [-0.4, -0.4, 0.0], [0.0, 0.0, 1.5]]
D, hartree: [[0.3, -0.2, 0.0], [-0.2, -0.1, 0.0], [0.0, 0.0, 0.2]]
eigenvalues of S: smallest 0.3674, largest 2.5000
lowest five eigenvalues, hartree: -1.726402 -0.104322 0.039557 0.274032 0.360035
random trials: 898 met the two-sided condition, 232 had rho below e_i
two-state mixture of states 1 and 2, weight of state 2: 0.20
  exact gap 1.622080 hartree, e2 - rho 1.297664 hartree
  eta 0.648832 hartree, true error 0.324416 hartree
  eta^2/(exact gap) 0.259533 hartree (too small)
  eta^2/(e2 - rho) 0.324416 hartree
plain norm, state 2 with weight 0.01 of state 1:
  |R|^2/eta^2 = 0.3992, true error 1.6221e-02 hartree
  estimate from eta 1.6221e-02, from |R| 6.4761e-03 hartree
block solver, lowest state (all in hartree; none = no certificate)
step   eta         shift b     true error   bound
  0   1.030e+00   -0.209078   7.695e-01   1.420e+00
  2   5.897e-03   -0.109898   9.909e-06   2.151e-05
  4   7.758e-05   -0.104885   1.223e-09   3.712e-09
  6   3.386e-06   -0.104427   2.101e-12   7.070e-12
  8   2.536e-07   -0.104345   6.217e-15   3.964e-14
 10   2.079e-08   -0.104328   -6.439e-15   2.665e-16
 12   1.734e-09   -0.104324   -8.438e-15   1.853e-18
 14   1.460e-10   -0.104323   -6.217e-15   1.315e-20
 16   1.242e-11   -0.104323   -5.773e-15   9.505e-23
target error 1.0e-06 hartree = 0.0272 meV
bound meets target at step 3: eta 7.074e-04 hartree,
  b -0.106275, true error 8.512e-08, bound 3.089e-07 hartree
eta itself below 1.0e-06 hartree only at step 8
tolerances for the target error (hartree), from 2 eta^2/g
state  gap g      eta_tol     |R|_tol     bound on sin(theta), 2 eta_tol/g
  1    1.622080   9.006e-04   5.459e-04   1.110e-03
  2    0.143879   2.682e-04   1.626e-04   3.728e-03
  3    0.143879   2.682e-04   1.626e-04   3.728e-03
  4    0.086003   2.074e-04   1.257e-04   4.822e-03
every check passed
```
